**Band offset of a model oxide junction by double macroscopic averaging**

The program computes the offset \(\Delta E=E^B-E^A+\Delta U\), where \(E^A\) and \(E^B\) are bulk band edges measured from the mean electrostatic energy of their own cells. \(\Delta U\) is the difference, B minus A, of the electrostatic electron energy averaged over windows of both lattice periods. Two bulk crystals and their junction are solved self-consistently in a layered model with local exchange. The program asserts that the offsets agree with the edges of cells cut from the junction, and that the plateaus agree with shifts read from its wavefunctions. It also asserts the dipole formula for the lineup, the agreement of Fourier and real-space averaging, the ripple law for a window of wrong length, and the effect of averaging on lines and parabolas. The output gives a lineup of 0.466 eV, a valence offset of −1.685 eV and a conduction offset of 1.115 eV. It also sizes the effects of interface spacing, thermal smearing, correlation, gate field and tunnelling for the same junction.

## Program and output

```python
"""Band offset of a heterojunction from double macroscopic averaging.

Result under test:
  offset = edge(B) - edge(A) + [U2(centre of B) - U2(centre of A)]
U2 is the electrostatic electron energy averaged over two windows, one per
lattice period; each bulk edge is measured from the mean electrostatic
energy of its own bulk cell. Positive offset: the edge is higher in B.

Model: ionic sheets (+2 per cell area), two electrons per layer, short-range
wells, Hartree potential and local-density exchange, all depending on z only.
Hartree atomic units inside; eV and nm in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0] * 1e9       # nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]  # eV
STEP = 0.0125 / BOHR             # grid spacing
AREA = 0.1225 / BOHR**2          # in-plane cell area
ION_WIDTH = 0.05 / BOHR          # Gaussian width of ionic sheets
WELL_WIDTH = 0.03 / BOHR         # Gaussian width of short-range wells
POINTS_A, POINTS_B = 24, 20      # grid points per period
PERIOD_A, PERIOD_B = POINTS_A * STEP, POINTS_B * STEP
GAP_A, GAP_B = 3.2, 6.0          # chosen bulk gaps, eV


def wavevectors(n):
    return 2 * np.pi * np.fft.fftfreq(n, STEP)


def kinetic(n, k):
    """Kinetic matrix for the periodic part of a Bloch state; k may be complex."""
    factor = (wavevectors(n) + k)**2 / 2
    return np.fft.ifft(factor[:, None] * np.fft.fft(np.eye(n), axis=0), axis=0)


def gaussian_comb(n, centres, weights, width):
    """Periodic sum of Gaussians with the given integrals."""
    g = wavevectors(n)
    phases = np.exp(-1j * np.outer(g, np.array(centres) * STEP))
    spectrum = (phases @ np.array(weights)) * np.exp(-(g * width)**2 / 2)
    return np.fft.ifft(spectrum).real / STEP


def hartree_energy(net_density):
    """Electron energy from (electrons - ions); its mean is set to zero."""
    g = wavevectors(len(net_density))
    spectrum = np.fft.fft(net_density)
    spectrum[0] = 0
    g[0] = 1
    return np.fft.ifft(4 * np.pi * spectrum / g**2).real


def exchange(density):
    return -np.cbrt(3 * np.abs(density) / np.pi)


def self_consistent(n, centres, strengths, k_count, blur):
    """Fill one electron pair per sheet; k_count = 0 means k = 0 only."""
    pairs = len(centres)
    ions = gaussian_comb(n, centres, [2.0] * pairs,
                         np.hypot(ION_WIDTH, blur)) / AREA
    wells = -gaussian_comb(n, centres, strengths, np.hypot(WELL_WIDTH, blur))
    if k_count == 0:
        kinetics = [kinetic(n, 0.0).real]
    else:
        kinetics = [kinetic(n, (j + 0.5) / k_count * np.pi / (n * STEP))
                    for j in range(k_count)]
    potential = wells + exchange(ions)
    inputs, residuals = [], []
    for _ in range(150):
        density = np.zeros(n)
        for matrix in kinetics:
            _, states = eigh(matrix + np.diag(potential),
                             subset_by_index=[0, pairs - 1])
            density += 2 * np.sum(np.abs(states)**2, axis=1)
        density /= len(kinetics) * STEP * AREA
        electrostatic = hartree_energy(density - ions)
        residual = electrostatic + wells + exchange(density) - potential
        if np.max(np.abs(residual)) < 1e-8:
            return dict(n=n, es=electrostatic, total=potential,
                        density=density, net=density - ions)
        inputs = (inputs + [potential])[-8:]
        residuals = (residuals + [residual])[-8:]
        change = 0.3 * residual
        if len(inputs) > 1:
            d_in = np.diff(np.array(inputs), axis=0).T
            d_res = np.diff(np.array(residuals), axis=0).T
            weights = np.linalg.lstsq(d_res, residual, rcond=None)[0]
            change = change - (d_in + 0.3 * d_res) @ weights
        potential = potential + change
    raise AssertionError("self-consistency not reached")


def zone_edge_states(cell_potential):
    """Valence top and conduction bottom, both at k = pi/period."""
    n = len(cell_potential)
    matrix = kinetic(n, np.pi / (n * STEP)) + np.diag(cell_potential)
    return eigh(matrix, subset_by_index=[0, 1])


def bulk(points, strength, blur=0.0):
    result = self_consistent(points, [points // 2], [strength], 12, blur)
    result["edges"], result["edge_states"] = zone_edge_states(result["total"])
    return result


def well_strength(points, gap_ev):
    def mismatch(strength):
        edges = bulk(points, strength)["edges"]
        return (edges[1] - edges[0]) * HARTREE - gap_ev
    return brentq(mismatch, 0.0, 1.5, xtol=1e-7)


def macroscopic(values, *windows):
    """Running average over each window in turn, done in Fourier space."""
    spectrum = np.fft.fft(values)
    for window in windows:
        spectrum = spectrum * np.sinc(wavevectors(len(values)) * window
                                      / (2 * np.pi))
    return np.fft.ifft(spectrum).real


def window_quadrature(windows):
    """Gauss-Legendre shifts and weights of the nested window average."""
    nodes, node_weights = np.polynomial.legendre.leggauss(24)
    shifts, weights = np.zeros(1), np.ones(1)
    for window in windows:
        shifts = (shifts[:, None] + nodes * window / 2).ravel()
        weights = (weights[:, None] * node_weights / 2).ravel()
    return shifts, weights


def averaged_by_quadrature(cell_values, windows):
    n = len(cell_values)
    shifts, weights = window_quadrature(windows)
    z = np.arange(n)[:, None] * STEP + shifts
    waves = np.exp(1j * z[:, :, None] * wavevectors(n))
    return (waves @ (np.fft.fft(cell_values) / n)).real @ weights


def junction(count_a, count_b, strengths, extra=0, k_count=0, blur=0.0):
    """Symmetric A/B superlattice; extra = added grid points per interface."""
    start_b = count_a * POINTS_A + extra
    n = start_b + count_b * POINTS_B + extra
    centres = [i * POINTS_A + POINTS_A // 2 for i in range(count_a)]
    centres += [start_b + j * POINTS_B + POINTS_B // 2 for j in range(count_b)]
    wells = [strengths[0]] * count_a + [strengths[1]] * count_b
    result = self_consistent(n, centres, wells, k_count, blur)
    result["mid_a"] = count_a * POINTS_A // 2
    result["mid_b"] = start_b + count_b * POINTS_B // 2
    smooth = macroscopic(result["es"], PERIOD_A, PERIOD_B)
    result["smooth"] = smooth
    result["plateau_a"] = smooth[result["mid_a"]]
    result["plateau_b"] = smooth[result["mid_b"]]
    result["lineup"] = result["plateau_b"] - result["plateau_a"]
    return result


def local_shift(psi, energy, middle, bulk_result, expected):
    """Energy shift of a slab centre against bulk, from one eigenstate.

    'expected' only selects the branch of the complex band structure."""
    p = bulk_result["n"]
    idx = np.arange(middle - p // 2, middle + p // 2)
    two_cos = (np.sum(psi[idx] * (psi[idx + p] + psi[idx - p]))
               / np.sum(psi[idx]**2))
    k = np.arccos(two_cos / 2 + 0j) / (p * STEP)
    levels = np.linalg.eigvals(kinetic(p, k) + np.diag(bulk_result["total"]))
    level = levels[np.argmin(np.abs(levels - (energy - expected)))]
    return energy - level.real, abs(k.imag)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


# Bulk runs and the junction
strengths = (well_strength(POINTS_A, GAP_A), well_strength(POINTS_B, GAP_B))
bulk_a, bulk_b = bulk(POINTS_A, strengths[0]), bulk(POINTS_B, strengths[1])
COUNT_A, COUNT_B = 14, 12
cell = junction(COUNT_A, COUNT_B, strengths)
mid_a, mid_b, lineup = cell["mid_a"], cell["mid_b"], cell["lineup"]
offsets = bulk_b["edges"] - bulk_a["edges"] + lineup

# Edges of single cells cut out of the junction potential
cut_a = zone_edge_states(cell["total"][mid_a - 12:mid_a + 12])[0]
cut_b = zone_edge_states(cell["total"][mid_b - 10:mid_b + 10])[0]
cut_offsets = cut_b - cut_a
assert np.max(np.abs(cut_offsets - offsets)) * HARTREE < 0.01

# Shifts read from the junction wavefunctions, without any averaging
pairs = COUNT_A + COUNT_B
levels, states = eigh(kinetic(cell["n"], 0.0).real + np.diag(cell["total"]),
                      subset_by_index=[pairs - 1, pairs])
assert (levels[1] - levels[0]) * HARTREE > 0.3
wave_lineups = []
for level, psi in zip(levels, states.T):
    shift_a, _ = local_shift(psi, level, mid_a, bulk_a, cell["plateau_a"])
    shift_b, decay_b = local_shift(psi, level, mid_b, bulk_b, cell["plateau_b"])
    assert abs(shift_a - cell["plateau_a"]) * HARTREE < 0.01
    assert abs(shift_b - cell["plateau_b"]) * HARTREE < 0.02
    wave_lineups.append(shift_b - shift_a)

# Same offset when the total potential is the reference throughout
total_smooth = macroscopic(cell["total"], PERIOD_A, PERIOD_B)
mean_step = bulk_b["total"].mean() - bulk_a["total"].mean()
total_offset = (bulk_b["edges"][0] - bulk_a["edges"][0] - mean_step
                + total_smooth[mid_b] - total_smooth[mid_a])
assert abs(total_offset - offsets[0]) * HARTREE < 0.01
mixed_offset = offsets[0] - mean_step

# Lineup as the dipole of the filtered charge
span = np.arange(mid_a, mid_b + 1)
smooth_net = macroscopic(cell["net"], PERIOD_A, PERIOD_B)[span]
lever = (span - span.mean()) * STEP
dipole_lineup = 4 * np.pi * np.trapezoid(lever * smooth_net, dx=STEP) \
    if hasattr(np, "trapezoid") else \
    4 * np.pi * np.trapz(lever * smooth_net, dx=STEP)
assert abs(dipole_lineup - lineup) * HARTREE < 0.005

# Explicit real-space double sum for the plateaus
summed = cell["es"]
for points in (POINTS_A, POINTS_B):
    half = points // 2
    kernel = np.ones(points + 1)
    kernel[[0, -1]] = 0.5
    summed = sum(w * np.roll(summed, s) for w, s in
                 zip(kernel / points, range(-half, half + 1)))
assert abs(summed[mid_b] - summed[mid_a] - lineup) * HARTREE < 0.003

# Ripple left in each slab centre by one window and by two
zone_a = slice(mid_a - 12, mid_a + 12)
zone_b = slice(mid_b - 10, mid_b + 10)
single = macroscopic(cell["es"], PERIOD_A)
ripple_single = np.ptp(single[zone_b])
ripple_bulk = np.ptp(averaged_by_quadrature(bulk_b["es"], [PERIOD_A]))
assert abs(ripple_single - ripple_bulk) * HARTREE < 0.01
ripple_a, ripple_b = np.ptp(cell["smooth"][zone_a]), np.ptp(cell["smooth"][zone_b])
assert max(ripple_a, ripple_b) * HARTREE < 0.01

# Ripple caused by a window that is wrong by one per cent
error = 0.01
ripple_wrong = np.ptp(averaged_by_quadrature(
    bulk_a["es"], [PERIOD_A * (1 + error), PERIOD_B]))
harmonic = abs(np.fft.fft(bulk_a["es"])[1]) / POINTS_A
ripple_law = 4 * harmonic * error * abs(np.sinc(PERIOD_B / PERIOD_A))
assert abs(ripple_wrong / ripple_law - 1) < 0.05

# Straight lines survive; a parabola is raised by a constant
shifts, weights = window_quadrature([PERIOD_A, PERIOD_B])
slope, curve, z0 = 0.3, 0.2, 0.7
averaged = (slope * (z0 + shifts) + curve * (z0 + shifts)**2) @ weights
raised = slope * z0 + curve * (z0**2 + (PERIOD_A**2 + PERIOD_B**2) / 12)
assert abs(averaged - raised) < 1e-10

# Thickness dependence and neglected effects
thin = junction(6, 6, strengths, k_count=2)
spaced = junction(COUNT_A, COUNT_B, strengths, extra=1)
temperature, phonon_ev, mass_u = 400.0, 0.050, 16.0
omega = phonon_ev * const.e / const.hbar
u_squared = (const.hbar / (2 * mass_u * const.atomic_mass * omega)
             / np.tanh(phonon_ev * const.e / (2 * const.k * temperature)))
thermal_nm = np.sqrt(u_squared) * 1e9
blur = thermal_nm / BOHR
warm_a = bulk(POINTS_A, strengths[0], blur)
warm_b = bulk(POINTS_B, strengths[1], blur)
warm = junction(COUNT_A, COUNT_B, strengths, blur=blur)
warm_change = warm_b["edges"] - warm_a["edges"] + warm["lineup"] - offsets


def correlation_shift(result):
    """First-order edge shifts from the Wigner correlation potential."""
    radius = np.cbrt(3 / (4 * np.pi * result["density"]))
    v_c = -0.44 / (radius + 7.8) - 0.44 * radius / (3 * (radius + 7.8)**2)
    return v_c @ np.abs(result["edge_states"])**2


correlation_change = correlation_shift(bulk_b) - correlation_shift(bulk_a)
field_mv_cm = 1.0
thickness_b = COUNT_B * PERIOD_B * BOHR
field_drop = field_mv_cm * 0.1 * thickness_b / 2   # 1 MV/cm = 0.1 V/nm
confinement = levels[1] - (bulk_a["edges"][1] + cell["plateau_a"])

show("period of A", PERIOD_A * BOHR, "nm")
show("period of B", PERIOD_B * BOHR, "nm")
show("in-plane cell area", AREA * BOHR**2, "nm^2", 4)
show("width of ionic sheets", ION_WIDTH * BOHR, "nm")
show("width of short-range wells", WELL_WIDTH * BOHR, "nm")
show("grid spacing", STEP * BOHR, "nm", 4)
show("well strength A (solved for)", strengths[0] * HARTREE * BOHR, "eV nm", 4)
show("well strength B (solved for)", strengths[1] * HARTREE * BOHR, "eV nm", 4)
for name, res in (("A", bulk_a), ("B", bulk_b)):
    ev = res["edges"] * HARTREE
    show(f"bulk {name} valence edge from mean electrostatic energy", ev[0], "eV")
    show(f"bulk {name} conduction edge from the same mean", ev[1], "eV")
    show(f"bulk {name} gap", ev[1] - ev[0], "eV")
print(f"layers in supercell: {COUNT_A} of A, {COUNT_B} of B")
show("supercell length", cell["n"] * STEP * BOHR, "nm")
show("raw electrostatic swing, centre of A", np.ptp(cell["es"][zone_a]) * HARTREE, "eV")
show("raw electrostatic swing, centre of B", np.ptp(cell["es"][zone_b]) * HARTREE, "eV")
show("plateau in A", cell["plateau_a"] * HARTREE, "eV", 4)
show("plateau in B", cell["plateau_b"] * HARTREE, "eV", 4)
show("lineup, B minus A", lineup * HARTREE, "eV", 4)
show("lineup from filtered dipole", dipole_lineup * HARTREE, "eV", 4)
show("lineup from top filled wavefunction", wave_lineups[0] * HARTREE, "eV", 4)
show("lineup from lowest empty wavefunction", wave_lineups[1] * HARTREE, "eV", 4)
show("VALENCE OFFSET, B minus A", offsets[0] * HARTREE, "eV")
show("CONDUCTION OFFSET, B minus A", offsets[1] * HARTREE, "eV")
show("valence offset from cut cells", cut_offsets[0] * HARTREE, "eV")
show("conduction offset from cut cells", cut_offsets[1] * HARTREE, "eV")
show("valence offset, total potential as reference", total_offset * HARTREE, "eV")
show("valence offset if references are mixed (wrong)", mixed_offset * HARTREE, "eV")
show("ripple in B, window A only", ripple_single * HARTREE * 1e3, "meV", 2)
show("ripple in A, both windows", ripple_a * HARTREE * 1e3, "meV", 3)
show("ripple in B, both windows", ripple_b * HARTREE * 1e3, "meV", 3)
show("ripple in A, window A 1% too long", ripple_wrong * HARTREE * 1e3, "meV", 3)
show("same ripple from first-harmonic law", ripple_law * HARTREE * 1e3, "meV", 3)
show("lineup with 6 + 6 layers", thin["lineup"] * HARTREE, "eV", 4)
show("lowest empty level above conduction edge of A", confinement * HARTREE, "eV")
show("lineup change, interface spacing +0.0125 nm",
     (spaced["lineup"] - lineup) * HARTREE, "eV", 4)
print(f"thermal inputs: {temperature:.0f} K, {phonon_ev*1e3:.0f} meV, {mass_u:.0f} u")
show("thermal rms displacement", thermal_nm, "nm", 4)
show("valence offset change from thermally smeared potential (not the full thermal change)", warm_change[0] * HARTREE, "eV", 4)
show("conduction offset change from thermally smeared potential (not the full thermal change)", warm_change[1] * HARTREE, "eV", 4)
show("first-order correlation change of valence offset, lineup fixed", correlation_change[0] * HARTREE, "eV", 4)
show("first-order correlation change of conduction offset, lineup fixed", correlation_change[1] * HARTREE, "eV", 4)
show("gate field in B", field_mv_cm, "MV/cm", 1)
show("drop from interface to centre of B at this field", field_drop, "eV")
show("thickness of B slab", thickness_b, "nm")
show("decay constant of lowest empty state in B", decay_b / BOHR, "1/nm")
print(f"tunnelling factor through B slab: {np.exp(-2*decay_b/BOHR*thickness_b):.2e} (no unit)")
print("tests ok")
```

Printed output:

```
period of A: 0.300 nm
period of B: 0.250 nm
in-plane cell area: 0.1225 nm^2
width of ionic sheets: 0.050 nm
width of short-range wells: 0.030 nm
grid spacing: 0.0125 nm
well strength A (solved for): 0.1451 eV nm
well strength B (solved for): 0.6699 eV nm
bulk A valence edge from mean electrostatic energy: -3.249 eV
bulk A conduction edge from the same mean: -0.049 eV
bulk A gap: 3.200 eV
bulk B valence edge from mean electrostatic energy: -5.400 eV
bulk B conduction edge from the same mean: 0.600 eV
bulk B gap: 6.000 eV
layers in supercell: 14 of A, 12 of B
supercell length: 7.200 nm
raw electrostatic swing, centre of A: 2.578 eV
raw electrostatic swing, centre of B: 0.783 eV
plateau in A: -0.1927 eV
plateau in B: 0.2737 eV
lineup, B minus A: 0.4664 eV
lineup from filtered dipole: 0.4664 eV
lineup from top filled wavefunction: 0.4665 eV
lineup from lowest empty wavefunction: 0.4664 eV
VALENCE OFFSET, B minus A: -1.685 eV
CONDUCTION OFFSET, B minus A: 1.115 eV
valence offset from cut cells: -1.685 eV
conduction offset from cut cells: 1.115 eV
valence offset, total potential as reference: -1.685 eV
valence offset if references are mixed (wrong): 0.789 eV
ripple in B, window A only: 122.55 meV
ripple in A, both windows: 0.000 meV
ripple in B, both windows: 0.001 meV
ripple in A, window A 1% too long: 4.871 meV
same ripple from first-harmonic law: 4.917 meV
lineup with 6 + 6 layers: 0.4659 eV
lowest empty level above conduction edge of A: 0.084 eV
lineup change, interface spacing +0.0125 nm: 0.0464 eV
thermal inputs: 400 K, 50 meV, 16 u
thermal rms displacement: 0.0065 nm
valence offset change from thermally smeared potential (not the full thermal change): 0.0295 eV
conduction offset change from thermally smeared potential (not the full thermal change): -0.0293 eV
first-order correlation change of valence offset, lineup fixed: -0.0186 eV
first-order correlation change of conduction offset, lineup fixed: -0.0071 eV
gate field in B: 1.0 MV/cm
drop from interface to centre of B at this field: 0.150 eV
thickness of B slab: 3.000 nm
decay constant of lowest empty state in B: 2.172 1/nm
tunnelling factor through B slab: 2.19e-06 (no unit)
tests ok
```
